# Barrett-Joyner-Halenda inversion of a desorption isotherm with film-thinning correction: test program

```python
"""Barrett-Joyner-Halenda (BJH) inversion of a synthetic desorption isotherm.

Result under test: for open cylinders that are all full at the first reading,
  v_i = [dV_i - dt * sum_j (2 v_j/r_j)(1 - t_mean/r_j)] / (1 - t_i/r_i)^2
recovers the pore volume v_i of each radius bin, with an error of second
order in bin width. The sum runs over bins emptied earlier.
Symbols: L = ln(p0/p); t = wall film thickness (nm); r = pore radius (nm);
dV = liquid lost in a step; dt = film thinning in that step.
Volumes are fractions of the film volume and are printed in percent.
Liquid properties are rough values for nitrogen near its boiling point.
"""
import numpy as np
from scipy.constants import R as GAS
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

TEMPERATURE = 77.35        # K
TENSION = 8.85e-3          # N/m
MOLAR_VOLUME = 34.7e-6     # m3/mol
LATENT_HEAT = 5.6e3        # J/mol, rough
CAVITATION = 0.42          # p/p0, rough
LAYER = 0.354              # nm, Halsey film parameter
KELVIN = 2 * TENSION * MOLAR_VOLUME / (GAS * TEMPERATURE) * 1e9  # nm
R_MIN, R_MAX, CELLS = 1.5, 7.0, 22000


def halsey(L):
    return LAYER * (5 / L) ** (1 / 3)


def pore_radius(L, kelvin=KELVIN):
    return kelvin / L + halsey(L)


def bisect_decreasing(function, low, high):
    """Elementwise root of a decreasing function."""
    for _ in range(55):
        middle = 0.5 * (low + high)
        positive = function(middle) > 0
        low = np.where(positive, middle, low)
        high = np.where(positive, high, middle)
    return 0.5 * (low + high)


def emptying_log(radius, kelvin=KELVIN):
    radius = np.asarray(radius, dtype=float)
    return bisect_decreasing(lambda L: pore_radius(L, kelvin) - radius,
                             np.full(radius.shape, 1e-3),
                             np.full(radius.shape, 20.0))


def isotherm(readings, emptying, film):
    """Add up the liquid in every cylinder at every reading."""
    liquid = []
    for L in readings:
        empty = emptying < L
        core = (1 - film(L, empty) / radii[empty]) ** 2
        liquid.append(volumes.sum() - np.sum(volumes[empty] * core))
    return np.array(liquid)


def invert(readings, liquid, subtract=True):
    """BJH recursion; it sees only pressures and liquid volumes."""
    t = halsey(readings)
    edges = pore_radius(readings)
    r = 0.5 * (edges[1:] + edges[:-1])
    v = np.zeros((len(r),) + liquid.shape[1:])
    for i in range(len(r)):
        thinning = 0.0
        if subtract:
            t_mean = 0.5 * (t[i] + t[i + 1])
            area_weight = 2 / r[:i] * (1 - t_mean / r[:i])
            thinning = (t[i] - t[i + 1]) * (area_weight @ v[:i])
        loss = liquid[i] - liquid[i + 1]
        v[i] = (loss - thinning) / (1 - t[i + 1] / r[i]) ** 2
    return r, v


# Known distribution: two lognormal modes of pore volume
width = (R_MAX - R_MIN) / CELLS
radii = R_MIN + width * (np.arange(CELLS) + 0.5)
modes = [(0.25, 2.8, 0.08), (0.10, 4.2, 0.09)]
volumes = sum(V * width / (radii * s * np.sqrt(2 * np.pi))
              * np.exp(-0.5 * (np.log(radii / m) / s) ** 2)
              for V, m, s in modes)
total = volumes.sum()
assert abs(total - sum(m[0] for m in modes)) < 1e-6


def known_bins(count):
    return volumes.reshape(count, -1).sum(axis=1)[::-1]


def simple_film(L, empty):
    return halsey(L)


# Kelvin radius from the free energy of a receding hemispherical meniscus
def meniscus_slope(core_nm, L=0.5):
    a = core_nm * 1e-9
    cost = GAS * TEMPERATURE * L / MOLAR_VOLUME

    def energy(z):
        surface = TENSION * (2 * np.pi * a * z + 2 * np.pi * a * a)
        return surface - cost * np.pi * a * a * z
    return (energy(2e-8) - energy(1e-8)) / 1e-8 * 1e12


assert abs(brentq(meniscus_slope, 0.3, 9) - KELVIN / 0.5) < 1e-6

# Liquid lost by thinning in one cylinder, by integrating circumferences
annulus = quad(lambda s: 2 * (3.0 - s) / 3.0 ** 2, 0.6, 0.8)[0]
assert abs(annulus - 0.2 * (2 / 3.0) * (1 - 0.7 / 3.0)) < 1e-12

# Recovery at three bin widths
own_emptying = emptying_log(radii)
errors = []
for count in (55, 110, 220):
    L_grid = emptying_log(np.linspace(R_MAX, R_MIN, count + 1))
    data = isotherm(L_grid, own_emptying, simple_film)
    _, found = invert(L_grid, data)
    errors.append(np.abs(found - known_bins(count)).sum() / total)
assert errors[0] < 0.005
assert all(3.5 < errors[k] / errors[k + 1] < 4.5 for k in (0, 1))

# Main example: 55 bins
N = 55
L_read = emptying_log(np.linspace(R_MAX, R_MIN, N + 1))
liquid = isotherm(L_read, own_emptying, simple_film)
r_bin, v_bin = invert(L_read, liquid)
_, v_naive = invert(L_read, liquid, subtract=False)
truth = known_bins(N)
t_read = halsey(L_read)
core_fraction = (1 - t_read[1:] / r_bin) ** 2

# Same unknowns from the cumulative balance, as a linear system
balance = np.tril((1 - t_read[1:, None] / r_bin[None, :]) ** 2)
v_linear = np.linalg.solve(balance, liquid[0] - liquid[1:])
assert np.allclose(v_linear, v_bin, rtol=1e-9, atol=1e-12)

area = np.sum(2 * v_bin / r_bin) * 1000      # 1/nm = 1000 m2/cm3
area_known = np.sum(2 * volumes / radii) * 1000
assert abs(area / area_known - 1) < 0.005

# Omitted thinning makes false small pores; frozen films remove the fault
small = r_bin < 2.0
assert abs(v_bin[small].sum() - truth[small].sum()) < 5e-4
assert v_naive[small].sum() > truth[small].sum() + 0.02
assert v_naive.sum() > total + 0.02
frozen = halsey(L_read[np.searchsorted(L_read, own_emptying)])
frozen_data = isotherm(L_read, own_emptying, lambda L, e: frozen[e])
_, v_frozen = invert(L_read, frozen_data, subtract=False)
frozen_error = np.abs(v_frozen - truth).sum() / total
assert frozen_error < 0.005

# Reading noise: random trials against the leading estimate
sigma = 5e-4
rng = np.random.default_rng(7)
noise = rng.normal(0, sigma, (N + 1, 4000))
scatter = invert(L_read, liquid[:, None] + noise)[1].std(axis=1)
noise_rule = np.sqrt(2) * sigma / core_fraction
assert np.max(np.abs(scatter / noise_rule - 1)) < 0.08

# Neglected effects: film curvature and wall attraction on the core liquid
# (Broekhoff-de Boer balance)
A, g = 5 * LAYER ** 3, KELVIN / 2


def curved_emptying(r):
    r = np.asarray(r, dtype=float)
    t = bisect_decreasing(lambda s: A * (r - s) ** 2 - g * r * s * s * s,
                          np.full(r.shape, 1e-6), r.copy())
    return t, 2 * g / (r - t) + A / (r * t * t)


t_curved, L_curved = curved_emptying(radii)


def curved_film(L, empty):
    r = radii[empty]
    return bisect_decreasing(lambda s: A / (s * s * s) + g / (r - s) - L,
                             np.full(r.shape, 1e-3), t_curved[empty])


def potential_difference(L, r=2.8):
    """Filled minus film grand potential, by quadrature."""
    def film_log(s):
        return A / s ** 3 + g / (r - s)
    limit = minimize_scalar(film_log, bounds=(0.2, r - 0.1),
                            method="bounded").x
    t = brentq(lambda s: film_log(s) - L, 0.05, limit)
    work = quad(lambda s: 2 * (r - s) * (L - A / s ** 3), t, r)[0]
    return work - 2 * g * (r - t)


L_main = float(curved_emptying(2.8)[1])
assert abs(brentq(potential_difference, 0.45, 1.5) - L_main) < 1e-6
curved_data = isotherm(L_read, L_curved, curved_film)
_, v_curved = invert(L_read, curved_data)
assigned = pore_radius(L_main)
peak = r_bin[np.argmax(v_bin)]
peak_curved = r_bin[np.argmax(v_curved)]
assert assigned < 2.8 and peak_curved < peak
assert abs(peak_curved - assigned) < 0.1

# Neglected effect: a fifth of the pores empties only by cavitation
blocked_share = 0.2
L_cav = -np.log(CAVITATION)
blocked = isotherm(L_read, np.maximum(own_emptying, L_cav), simple_film)
mixed = (1 - blocked_share) * liquid + blocked_share * blocked
_, v_mixed = invert(L_read, mixed)
false_peak = r_bin[small][np.argmax(v_mixed[small])]
assert abs(false_peak - pore_radius(L_cav)) < 0.051
assert v_mixed[small].sum() > blocked_share * total

# Neglected effects: surface tension and temperature, for a 2.8 nm pore
L_plain = float(emptying_log(2.8))
r_tension = pore_radius(float(emptying_log(2.8, 0.9 * KELVIN)))
log_shift = LATENT_HEAT * 0.1 / (GAS * TEMPERATURE ** 2)
r_warm = pore_radius(L_plain - log_shift)
assert r_tension > 2.8 and r_warm > 2.8

# A scan that begins after the pores wider than 4 nm have emptied
late = N - 25
r_late, v_late = invert(L_read[late:], liquid[late:])
late_known = truth[late:].sum()
assert v_late.sum() > late_known + 0.001

print(f"Temperature {TEMPERATURE} K; tension {TENSION*1e3:.2f} mN/m")
print(f"Liquid molar volume {MOLAR_VOLUME*1e6:.1f} cm3/mol")
print(f"Kelvin length 2*gamma*V/(RT): {KELVIN:.4f} nm")
for V, m, s in modes:
    print(f"Mode: {100*V:.0f} % of film, median {m} nm, log width {s}")
print(f"Readings {N+1}, bins {N}, bin width {(R_MAX-R_MIN)/N:.2f} nm")
print(f"p/p0 from {np.exp(-L_read[0]):.4f} to {np.exp(-L_read[-1]):.4f}")
k = 42
print("One step, pores of radius 2.8 to 2.7 nm:")
print(f" p/p0 before, after: {np.exp(-L_read[k]):.5f}, "
      f"{np.exp(-L_read[k+1]):.5f}")
print(f" L before, after: {L_read[k]:.5f}, {L_read[k+1]:.5f}")
print(f" film before, after: {t_read[k]:.5f}, {t_read[k+1]:.5f} nm")
print(f" liquid before, after: {100*liquid[k]:.4f}, "
      f"{100*liquid[k+1]:.4f} %")
sum1 = np.sum(2 * v_bin[:k] / r_bin[:k])
sum2 = np.sum(2 * v_bin[:k] / r_bin[:k] ** 2)
thin = (t_read[k] - t_read[k+1]) * (
    sum1 - 0.5 * (t_read[k] + t_read[k+1]) * sum2)
print(f" sum 2v/r: {sum1:.6f} 1/nm; sum 2v/r^2: {sum2:.6f} 1/nm2")
print(f" thinning loss {100*thin:.4f} %; core fraction "
      f"{core_fraction[k]:.5f}")
print(f" bin volume recovered {100*v_bin[k]:.4f} %, "
      f"known {100*truth[k]:.4f} %")
print("Radius range (nm): known, recovered, unsubtracted (% of film)")
for b in range(11):
    part = slice(5 * b, 5 * b + 5)
    print(f" {R_MAX-0.5*b-0.5:.1f}-{R_MAX-0.5*b:.1f}: "
          f"{100*truth[part].sum():.3f}, {100*v_bin[part].sum():.3f}, "
          f"{100*v_naive[part].sum():.3f}")
print(f"Total: {100*total:.3f}, {100*v_bin.sum():.3f}, "
      f"{100*v_naive.sum():.3f} %")
print(f"Below 2 nm: {100*truth[small].sum():.3f}, "
      f"{100*v_bin[small].sum():.3f}, {100*v_naive[small].sum():.3f} %")
print(f"Wall area known, recovered: {area_known:.2f}, {area:.2f} m2/cm3")
for count, error in zip((55, 110, 220), errors):
    print(f"Summed bin error, {count} bins: {100*error:.5f} % of pores")
print(f"Frozen films, unsubtracted: error {100*frozen_error:.4f} % of pores")
print(f"Reading noise {100*sigma:.3f} % of film; error of the 2.75 nm bin:")
print(f" trials {100*scatter[k]:.4f} %, estimate {100*noise_rule[k]:.4f} %")
print(f"Broekhoff-de Boer balance: 2.8 nm pore is assigned {assigned:.3f} nm")
print(f" main peak bin {peak:.2f} nm moves to {peak_curved:.2f} nm")
print(f" total recovered {100*v_curved.sum():.3f} % of film")
print(f"Cavitation at p/p0 {CAVITATION}: radius {pore_radius(L_cav):.3f} nm")
print(f" blocked pores {100*blocked_share*total:.3f} % of film")
print(f" false peak bin {false_peak:.2f} nm; volume below 2 nm "
      f"{100*v_mixed[small].sum():.3f} %")
print(f" total recovered {100*v_mixed.sum():.3f} % of film")
print(f"Tension 10 % lower: 2.8 nm pore is assigned {r_tension:.3f} nm")
print(f"Sample 0.1 K warmer (latent heat {LATENT_HEAT/1e3:.1f} kJ/mol): "
      f"{r_warm:.3f} nm")
print(f"Scan begun at 4 nm: known {100*late_known:.3f} %, "
      f"recovered {100*v_late.sum():.3f} %")
print("every check passed")
```

Printed output:

```
Temperature 77.35 K; tension 8.85 mN/m
Liquid molar volume 34.7 cm3/mol
Kelvin length 2*gamma*V/(RT): 0.9550 nm
Mode: 25 % of film, median 2.8 nm, log width 0.08
Mode: 10 % of film, median 4.2 nm, log width 0.09
Readings 56, bins 55, bin width 0.10 nm
p/p0 from 0.8503 to 0.3482
One step, pores of radius 2.8 to 2.7 nm:
 p/p0 before, after: 0.62365, 0.61032
 L before, after: 0.47216, 0.49377
 film before, after: 0.77737, 0.76587 nm
 liquid before, after: 21.5359, 19.1380 %
 sum 2v/r: 0.131532 1/nm; sum 2v/r^2: 0.039639 1/nm2
 thinning loss 0.1162 %; core fraction 0.52057
 bin volume recovered 4.3831 %, known 4.3825 %
Radius range (nm): known, recovered, unsubtracted (% of film)
 6.5-7.0: 0.000, 0.000, 0.000
 6.0-6.5: 0.000, 0.000, 0.000
 5.5-6.0: 0.013, 0.013, 0.013
 5.0-5.5: 0.250, 0.250, 0.251
 4.5-5.0: 1.953, 1.953, 1.969
 4.0-4.5: 4.845, 4.844, 4.943
 3.5-4.0: 2.791, 2.792, 3.039
 3.0-3.5: 5.003, 4.998, 5.385
 2.5-3.0: 18.188, 18.191, 19.345
 2.0-2.5: 1.957, 1.962, 4.374
 1.5-2.0: 0.000, -0.000, 3.531
Total: 35.000, 35.002, 42.850 %
Below 2 nm: 0.000, -0.000, 3.531 %
Wall area known, recovered: 226.96, 227.01 m2/cm3
Summed bin error, 55 bins: 0.06566 % of pores
Summed bin error, 110 bins: 0.01639 % of pores
Summed bin error, 220 bins: 0.00412 % of pores
Frozen films, unsubtracted: error 0.0637 % of pores
Reading noise 0.050 % of film; error of the 2.75 nm bin:
 trials 0.1355 %, estimate 0.1358 %
Broekhoff-de Boer balance: 2.8 nm pore is assigned 2.311 nm
 main peak bin 2.75 nm moves to 2.25 nm
 total recovered 37.604 % of film
Cavitation at p/p0 0.42: radius 1.736 nm
 blocked pores 7.000 % of film
 false peak bin 1.75 nm; volume below 2 nm 10.447 %
 total recovered 38.450 % of film
Tension 10 % lower: 2.8 nm pore is assigned 3.022 nm
Sample 0.1 K warmer (latent heat 5.6 kJ/mol): 2.856 nm
Scan begun at 4 nm: known 27.939 %, recovered 29.369 %
every check passed
```
